**Elmore delay as an upper bound in RC trees**

For a step-driven RC tree with grounded capacitors, the 50 percent delay $t_{50}$ lies below the Elmore delay $T$, the mean of the impulse response $h$. The transfer function $H(s)$ has poles $-p_j$ and zeros $-q_j$, and $\sigma$ is the standard deviation of $h$. The program asserts the tree formula for $H$, the ordering $q_j\ge p_j$, positive skewness and $T-\sigma\le t_{50}<T$ at 1220 nodes of random trees, where $t_{50}/T$ ran from 0.0008 to 0.832. On one branched tree it asserts the frequency-domain formulas and their monotonicity over a finite frequency range; direct and Fourier evaluation both give $v(T)=0.628892$. It also asserts that a unimodal, positively skewed density can have its median above its mean, that an RC tree can have a two-peaked impulse response, and that an RLC stage can violate the bound. For the low-k wire example the output gives $T=191$ ps and $t_{50}=143$ ps at the far sink with quiet neighbours. Oppositely switching neighbours raise these to 326 and 244 ps.

## Numerical check

```python
# Result under test: at every node of a step-driven RC tree (grounded capacitors),
# the 50 percent delay t50 is below the Elmore delay T, the mean of the impulse
# response h. Unimodality of h is neither guaranteed nor needed.
# G: conductance matrix, C: node capacitances, H(s): Laplace transform of h,
# p, q: magnitudes of poles and zeros of H, k(p): number of poles minus number
# of zeros with magnitude up to p, psi: phase of exp(i w T) H(i w).
# Small test circuits use dimensionless units; the wire example uses kOhm, fF, ps.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def conductance_matrix(parent, R):
    G = np.zeros((len(R), len(R)))
    for node, up in enumerate(parent):
        g = 1 / R[node]
        G[node, node] += g
        if up >= 0:
            G[up, up] += g
            G[up, node] -= g
            G[node, up] -= g
    return G


def path_to_source(parent, node):
    path = []
    while node >= 0:
        path.append(node)
        node = parent[node]
    return path


def elmore(parent, R, C, node):
    own = set(path_to_source(parent, node))
    return sum(C[m] * sum(R[e] for e in path_to_source(parent, m) if e in own)
               for m in range(len(C)))


def modes(parent, R, C):
    """Rates and weights: 1 - v_i(t) = sum_j weight[i, j] exp(-rate[j] t)."""
    root = np.sqrt(C)
    rate, V = eigh(conductance_matrix(parent, R) / np.outer(root, root))
    return rate, (V / root[:, None]) * (V.T @ root)[None, :]


def half_time(rate, weight, mean):
    # Markov's inequality puts the median below twice the mean
    return brentq(lambda t: weight @ np.exp(-rate * t) - 0.5, 0, 2.001 * mean,
                  xtol=1e-13 * mean)


def central_moments(parent, R, C):
    step = np.linalg.solve(conductance_matrix(parent, R), np.diag(C))
    one = np.ones(len(C))
    m1 = step @ one
    m2 = 2 * step @ m1
    m3 = 3 * step @ m2
    return m1, m2 - m1**2, m3 - 3 * m1 * m2 + 2 * m1**3


def poles_zeros(parent, R, C, node):
    root = np.sqrt(C)
    A = conductance_matrix(parent, R) / np.outer(root, root)
    path = path_to_source(parent, node)
    off = [m for m in range(len(C)) if m not in path]
    zeros = np.linalg.eigvalsh(A[np.ix_(off, off)]) if off else np.array([])
    return np.linalg.eigvalsh(A), zeros


# ---- random trees: transfer formula, interlacing, skewness and both bounds
rng = np.random.default_rng(12)
n_nodes, largest_ratio, smallest_ratio = 0, 0.0, 1.0
for trial in range(200):
    N = int(rng.integers(2, 11))
    parent = [-1] + [int(rng.integers(0, m)) for m in range(1, N)]
    R, C = 10**rng.uniform(-1.5, 1.5, N), 10**rng.uniform(-1.5, 1.5, N)
    G = conductance_matrix(parent, R)
    rate, weight = modes(parent, R, C)
    mean, var, third = central_moments(parent, R, C)
    s = (0.3 + 0.8j) / mean[0]
    source = np.zeros(N)
    source[0] = 1 / R[0]
    M = s * np.diag(C) + G
    H_direct = np.linalg.solve(M, source)
    for node in range(N):
        path = path_to_source(parent, node)
        off = [m for m in range(N) if m not in path]
        det_off = np.linalg.det(M[np.ix_(off, off)]) if off else 1.0
        H_formula = np.prod(1 / R[path]) * det_off / np.linalg.det(M)
        assert abs(H_formula / H_direct[node] - 1) < 1e-7
        p, q = poles_zeros(parent, R, C, node)
        assert np.all(q >= p[:len(q)] * (1 - 1e-8))
        T = elmore(parent, R, C, node)
        assert abs(np.sum(weight[node] / rate) / T - 1) < 1e-8
        t50 = half_time(rate, weight[node], T)
        assert third[node] > 0
        assert T - np.sqrt(var[node]) <= t50 < T
        largest_ratio = max(largest_ratio, t50 / T)
        smallest_ratio = min(smallest_ratio, t50 / T)
        n_nodes += 1

# ---- one branched tree: frequency representation and inversion at the mean
parent = [-1, 0, 1, 2, 1, 4]
R = np.array([1.0, 0.7, 1.3, 0.8, 0.5, 1.1])
C = np.array([0.6, 0.9, 0.5, 0.7, 1.2, 0.8])
node = 3
G = conductance_matrix(parent, R)
rate, weight = modes(parent, R, C)
T_test = elmore(parent, R, C, node)
area = quad(lambda t: weight[node] @ np.exp(-rate * t), 0, 40 / rate[0],
            limit=300)[0]
assert abs(area / T_test - 1) < 1e-7
p, q = poles_zeros(parent, R, C, node)
third = central_moments(parent, R, C)[2][node]
assert abs(2 * (np.sum(p**-3) - np.sum(q**-3)) / third - 1) < 1e-9

omega = np.linspace(0.001, 60, 60000)
source = np.zeros((len(R), 1), complex)
source[0, 0] = 1 / R[0]
H = np.empty(len(omega), complex)
for start in range(0, len(omega), 10000):
    w = omega[start:start + 10000]
    matrices = 1j * w[:, None, None] * np.diag(C) + G
    rhs = np.broadcast_to(source, (len(w), len(R), 1))
    H[start:start + 10000] = np.linalg.solve(matrices, rhs)[:, node, 0]
shifted = H * np.exp(1j * omega * T_test)
psi = np.unwrap(np.angle(shifted))


def surplus_integral(kernel):
    edges = np.sort(np.concatenate([p, q]))
    total = 0.0
    for j, low in enumerate(edges):
        high = edges[j + 1] if j + 1 < len(edges) else np.inf
        if high > low:
            middle = low * 1.5 if np.isinf(high) else (low + high) / 2
            surplus = np.sum(p < middle) - np.sum(q < middle)
            total += surplus * quad(kernel, low, high)[0]
    return total


assert abs(surplus_integral(lambda x: x**-2) / T_test - 1) < 1e-7
for index in (400, 1500, 6000):
    w = omega[index]
    phase = surplus_integral(lambda x: w**3 / (x**2 * (x**2 + w**2)))
    log_size = -surplus_integral(lambda x: w**2 / (x * (x**2 + w**2)))
    assert abs(phase - psi[index]) < 1e-6 * (1 + phase)
    assert abs(log_size - np.log(abs(H[index]))) < 1e-6

slope = omega * np.gradient(psi, omega)
window = slice(50, 20000)
assert np.all(np.diff(abs(H[window])) < 0)
assert np.all(np.diff(psi[window]) > 0)
assert np.all(np.diff(slope[window]) > 0)
u = sp.symbols('u', positive=True)
log_kernel = sp.Rational(3, 2) * sp.log(u) + sp.log(3 + u) - 2 * sp.log(1 + u)
claimed = (u**2 + 2 * u + 9) / (2 * u * (1 + u) * (3 + u))
assert sp.simplify(sp.diff(log_kernel, u) - claimed) == 0

integral = simpson(np.concatenate([[0], shifted.imag / omega]),
                   x=np.concatenate([[0], omega]))
v_fourier = 0.5 + integral / np.pi
v_direct = 1 - weight[node] @ np.exp(-rate * T_test)
assert abs(v_fourier - v_direct) < 1e-5 and v_direct > 0.5

# ---- unimodal density, positive third central moment, median above mean
# mixture of uniform densities: (left end, right end, probability)
parts = [(0.0, 1.0, 0.45), (1.0, 1.1, 0.54), (1.0, 10.0, 0.01)]
heights = [sum(w / (b - a) for a, b, w in parts if a < x < b)
           for x in (0.5, 1.05, 5.0)]
assert heights[0] < heights[1] > heights[2]
mean_mix = sum(w * (a + b) / 2 for a, b, w in parts)
third_mix = sum(w * ((b - mean_mix)**4 - (a - mean_mix)**4) / (4 * (b - a))
                for a, b, w in parts)
median_mix = brentq(lambda x: sum(w * np.clip((x - a) / (b - a), 0, 1)
                                  for a, b, w in parts) - 0.5, 0, 10)
assert third_mix > 0 and median_mix > mean_mix

# ---- RC tree with two peaks in its impulse response
parent2 = [-1, 0, 0, 2]
R2 = np.array([1, 1 / 9, 100, 100 / 9])
C2 = np.array([0.01, 0.9, 1e-4, 0.009])
rate2, weight2 = modes(parent2, R2, C2)
times = np.geomspace(1e-4, 10, 4000)
h2 = np.exp(-np.outer(times, rate2)) @ (weight2[2] * rate2)
change = np.diff(h2)
peaks = np.where((change[:-1] > 0) & (change[1:] <= 0))[0] + 1
assert np.all(h2 > 0) and len(peaks) == 2
dip = peaks[0] + np.argmin(h2[peaks[0]:peaks[1]])
T2 = elmore(parent2, R2, C2, 2)
t2 = half_time(rate2, weight2[2], T2)
assert h2[dip] < 0.9 * min(h2[peaks]) and t2 < T2

# ---- sharpness: ladders whose stages hardly load one another
ladder_ratio = []
for n in (1, 3, 6):
    par = list(range(-1, n - 1))
    Rl, Cl = 100.0**np.arange(n), 100.0**(-np.arange(n))
    lr, lw = modes(par, Rl, Cl)
    Tl = elmore(par, Rl, Cl, n - 1)
    ladder_ratio.append(half_time(lr, lw[-1], Tl) / Tl)
assert ladder_ratio[0] < ladder_ratio[1] < ladder_ratio[2] < 1

# ---- control outside the theorem: series RLC, R = 0.2, L = C = 1
state = np.array([[0.0, -1.0], [1.0, -0.2]])   # (1 - v, current)
T_rlc = -np.linalg.solve(state, [1.0, 0.0])[0]
t_rlc = brentq(lambda t: expm(state * t)[0, 0] - 0.5, 0, np.pi)
assert t_rlc > T_rlc

# ---- wire capacitance from Laplace's equation; lengths in nm
width, thick, gap, plane = 40, 80, 40, 80


def line_capacitance(h):
    """Total (quiet neighbours) and ground capacitance, divided by permittivity."""
    pitch = width + gap
    x = np.arange(0, 2 * pitch + h / 2, h)
    y = np.arange(0, 2 * plane + thick + h / 2, h)
    X, Y = np.meshgrid(x, y, indexing='ij')
    level = (Y >= plane) & (Y <= plane + thick)
    victim = (level & (abs(X - pitch) <= width / 2)).ravel()
    neighbour = (level & (abs(X - pitch) >= pitch - width / 2)).ravel()
    grounded = ((Y == 0) | (Y == y[-1])).ravel()
    index = np.arange(X.size).reshape(X.shape)
    edge_weight = np.ones((len(x), len(y) - 1))
    edge_weight[[0, -1]] = 0.5          # mirror planes through the neighbours
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    w = np.concatenate([np.ones(index[:-1].size), edge_weight.ravel()])
    L = coo_matrix((np.concatenate([w, w, -w, -w]),
                    (np.concatenate([a, b, a, b]), np.concatenate([a, b, b, a]))),
                   shape=(X.size, X.size)).tocsr()
    fixed = victim | neighbour | grounded
    free = np.where(~fixed)[0]
    energy = []
    for neighbour_voltage in (0.0, 1.0):
        phi = victim * 1.0 + neighbour * neighbour_voltage
        phi[free] = spsolve(L[free][:, free].tocsc(), -(L @ phi)[free])
        energy.append(phi @ (L @ phi))
    return energy[0], energy[1] / 2


coarse_total, coarse_ground = line_capacitance(4)
total_factor, ground_factor = line_capacitance(2)
plate_factor = 2 * thick / gap + 2 * width / plane
assert total_factor > plate_factor      # flux-tube lower bound
assert abs(coarse_total / total_factor - 1) < 0.05

# ---- branched net in kOhm, fF, ps and micrometres
k_diel, resistivity, R_driver, load = 2.7, 4e-8, 1.0, 1.0
eps = k_diel * const.epsilon_0 * 1e9    # fF per micrometre
c_total, c_ground = total_factor * eps, ground_factor * eps
c_lateral = c_total - c_ground          # to both neighbours together
r_wire = resistivity / (width * thick * 1e-18) * 1e-9   # kOhm per micrometre
trunk, branch_a, branch_b = 100, 100, 200


def net(c, r, segment=5):
    par, Rn, Cn = [-1], [R_driver], [0.0]

    def wire(start, length):
        last = start
        for _ in range(length // segment):
            Cn[last] += c * segment / 2
            par.append(last)
            Rn.append(r * segment)
            Cn.append(c * segment / 2)
            last = len(par) - 1
        return last
    fork = wire(0, trunk)
    end_a, end_b = wire(fork, branch_a), wire(fork, branch_b)
    Cn[end_a] += load
    Cn[end_b] += load
    return par, np.array(Rn), np.array(Cn), (0, end_a, end_b)


par, Rn, Cn, places = net(c_total, r_wire)
rate, weight = modes(par, Rn, Cn)
mean, var, third = central_moments(par, Rn, Cn)
rows = []
for place in places:
    T = elmore(par, Rn, Cn, place)
    assert abs(mean[place] / T - 1) < 1e-9
    t50 = half_time(rate, weight[place], T)
    sigma = np.sqrt(var[place])
    assert T - sigma <= t50 < T
    rows.append((T, t50, sigma, third[place] / sigma**3))
T_far, t_far = rows[2][:2]


def far_delays(c, r, segment=5):
    pn, rn, cn, spots = net(c, r, segment)
    lam, wt = modes(pn, rn, cn)
    T = elmore(pn, rn, cn, spots[2])
    return T, half_time(lam, wt[spots[2]], T)


opposite = far_delays(c_total + c_lateral, r_wire)
same = far_delays(c_ground, r_wire)
heating, temp_coefficient = 75, 0.003
hot = far_delays(c_total, r_wire * (1 + temp_coefficient * heating))
coarse_net = far_delays(c_total, r_wire, 10)
assert abs(coarse_net[1] / t_far - 1) < 0.01

rise = 20.0


def ramp_remainder(t):
    low, high = t - rise / 2, t + rise / 2
    decay = np.exp(-rate * max(low, 0)) - np.exp(-rate * high)
    return (max(-low, 0) + weight[places[2]] @ (decay / rate)) / rise


t_ramp = brentq(lambda t: ramp_remainder(t) - 0.5, 0, 3 * T_far + rise)
inductance = const.mu_0 / total_factor             # H/m, near return paths
inductive_ratio = inductance / (r_wire * 1e9 * T_far * 1e-12)
flight = (trunk + branch_b) * 1e-6 * np.sqrt(k_diel) / const.c * 1e12
leak_resistivity, supply = 1e13, 0.7
relaxation = leak_resistivity * k_diel * const.epsilon_0
field = supply / (gap * 1e-7) / 1e6

print(f"random trees: nodes tested = {n_nodes}")
print(f"random trees: t50/T from {smallest_ratio:.4f} to {largest_ratio:.4f}")
print(f"test tree: Elmore delay = {T_test:.4f} (dimensionless)")
print(f"test tree: v(T) direct = {v_direct:.6f}, Fourier = {v_fourier:.6f}")
print("test tree poles p:", np.round(p, 4), "zeros q:", np.round(q, 4))
print(f"unimodal mixture: mean = {mean_mix:.4f}, median = {median_mix:.4f}")
print(f"unimodal mixture: third central moment = {third_mix:.4f}")
print("unimodal mixture: density on its three intervals =", np.round(heights, 5))
print("two-peak tree: R =", np.round(R2, 4), "C =", C2)
print("two-peak tree: peak times =", np.round(times[peaks], 5))
print("two-peak tree: peak heights =", np.round(h2[peaks], 4))
print(f"two-peak tree: dip at t = {times[dip]:.5f}, height = {h2[dip]:.4f}")
print(f"two-peak tree: T = {T2:.4f}, t50 = {t2:.4f}")
print("ladders of 1, 3, 6 stages: t50/T =", np.round(ladder_ratio, 4))
print(f"RLC control: first moment = {T_rlc:.4f}, t50 = {t_rlc:.4f}")
print(f"wire: width {width}, thickness {thick}, gap {gap}, plane gap {plane} nm")
print(f"dielectric constant = {k_diel}, resistivity = {resistivity*1e8:.1f} uOhm cm")
print(f"capacitance/permittivity: 2 nm grid {total_factor:.3f}, "
      f"4 nm grid {coarse_total:.3f}, plates {plate_factor:.3f}")
print(f"total wire capacitance = {c_total:.4f} fF/um")
print(f"ground part = {c_ground:.4f}, lateral part = {c_lateral:.4f} fF/um")
print(f"wire resistance = {r_wire*1e3:.2f} Ohm/um")
print(f"driver = {R_driver:.1f} kOhm, each load = {load:.1f} fF")
print(f"trunk {trunk}, branches {branch_a} and {branch_b} um; segment 5 um")
print(f"total net capacitance = {Cn.sum():.2f} fF")
for name, (T, t50, sigma, skew) in zip(("driver output", "near sink", "far sink"),
                                       rows):
    print(f"{name}: T = {T:.2f} ps, t50 = {t50:.2f} ps, t50/T = {t50/T:.4f}")
    print(f"{name}: sigma = {sigma:.2f} ps, T-sigma = {T-sigma:.2f} ps, "
          f"skewness = {skew:.3f}")
print(f"far sink, neighbours opposite (doubled lateral C): T = {opposite[0]:.2f}, "
      f"t50 = {opposite[1]:.2f} ps")
print(f"far sink, neighbours in step (no lateral C): T = {same[0]:.2f}, "
      f"t50 = {same[1]:.2f} ps")
print(f"far sink, wire {heating} K hotter at {temp_coefficient}/K: "
      f"T = {hot[0]:.2f}, t50 = {hot[1]:.2f} ps")
print(f"far sink, {rise:.0f} ps input ramp: midpoint delay = {t_ramp:.2f} ps")
print(f"far sink, 10 um segments: t50 = {coarse_net[1]:.3f} ps "
      f"(5 um: {t_far:.3f} ps)")
print(f"inductance estimate = {inductance*1e6:.3f} pH/um")
print(f"inductance/(resistance x T) = {inductive_ratio:.2e}")
print(f"flight time to far sink = {flight:.2f} ps")
print(f"leakage: resistivity {leak_resistivity:.0e} Ohm m, "
      f"relaxation time = {relaxation:.0f} s")
print(f"field at {supply} V across gap = {field:.3f} MV/cm")
print("verified")
```

It prints:

```
random trees: nodes tested = 1220
random trees: t50/T from 0.0008 to 0.8318
test tree: Elmore delay = 9.6900 (dimensionless)
test tree: v(T) direct = 0.628892, Fourier = 0.628892
test tree poles p: [0.1168 0.5638 1.6434 3.457  5.102  7.2137] zeros q: [0.6509 2.9097]
unimodal mixture: mean = 0.8470, median = 1.0093
unimodal mixture: third central moment = 1.8966
unimodal mixture: density on its three intervals = [4.50000e-01 5.40111e+00 1.11000e-03]
two-peak tree: R = [  1.       0.1111 100.      11.1111] C = [1.e-02 9.e-01 1.e-04 9.e-03]
two-peak tree: peak times = [0.00101 0.787  ]
two-peak tree: peak heights = [3.6916 0.3676]
two-peak tree: dip at t = 0.01200, height = 0.1835
two-peak tree: T = 1.8291, t50 = 1.4962
ladders of 1, 3, 6 stages: t50/T = [0.6931 0.8894 0.9435]
RLC control: first moment = 0.2000, t50 = 1.0884
wire: width 40, thickness 80, gap 40, plane gap 80 nm
dielectric constant = 2.7, resistivity = 4.0 uOhm cm
capacitance/permittivity: 2 nm grid 7.089, 4 nm grid 7.124, plates 5.000
total wire capacitance = 0.1695 fF/um
ground part = 0.0460, lateral part = 0.1235 fF/um
wire resistance = 12.50 Ohm/um
driver = 1.0 kOhm, each load = 1.0 fF
trunk 100, branches 100 and 200 um; segment 5 um
total net capacitance = 69.79 fF
driver output: T = 69.79 ps, t50 = 8.20 ps, t50/T = 0.1176
driver output: sigma = 129.23 ps, T-sigma = -59.44 ps, skewness = 3.038
near sink: T = 158.27 ps, t50 = 106.12 ps, t50/T = 0.6705
near sink: sigma = 158.53 ps, T-sigma = -0.26 ps, skewness = 2.080
far sink: T = 191.29 ps, t50 = 143.22 ps, t50/T = 0.7487
far sink: sigma = 162.42 ps, T-sigma = 28.87 ps, skewness = 1.956
far sink, neighbours opposite (doubled lateral C): T = 325.60, t50 = 243.73 ps
far sink, neighbours in step (no lateral C): T = 56.98, t50 = 42.70 ps
far sink, wire 75 K hotter at 0.003/K: T = 218.63, t50 = 164.39 ps
far sink, 20 ps input ramp: midpoint delay = 143.32 ps
far sink, 10 um segments: t50 = 143.225 ps (5 um: 143.224 ps)
inductance estimate = 0.177 pH/um
inductance/(resistance x T) = 7.41e-05
flight time to far sink = 1.64 ps
leakage: resistivity 1e+13 Ohm m, relaxation time = 239 s
field at 0.7 V across gap = 0.175 MV/cm
verified
```
